**Acceptor doublets in an axial crystal field**

The program studies the separation $S=\frac12[\delta+\Lambda-\sqrt{\delta^2-2\delta\Lambda/3+\Lambda^2}]$ of the lowest $|m|=3/2$ and $|m|=1/2$ doublets of an effective-mass acceptor. Here $\delta=k_2\Delta_{cr}$ and $\Lambda=k_1\Delta_{so}$ are the crystal field and spin-orbit splitting, reduced by the $L=2$ part of the envelope. The program asserts that symmetry leaves three splitting constants, that the level formulas match matrix diagonalization, and that the weak- and strong-field expansions hold. A separate diagonalization of the envelope problem in Gaussians tests the hydrogenic limit, the unsplit cubic quartet, Kramers pairing, both reduction factors and the splitting for weak fields. It also tests the law $S\simeq\frac23q\Delta_{so}$ at the full crystal field with a small spin-orbit splitting, where $q$ is the mean of $I_z$ in the orbital ground state with $F_z=+1$. For rough 4H-SiC parameters the six-state formula and the full diagonalization both give about 4.95 meV, while the first-order quartet law gives 36.8 meV. A heavier mass along c and a central cell fitted to 200 meV binding change the splitting by no more than about 4%.

## Program and output

```python
# Result under test: the lowest acceptor levels in an axial (4H-SiC) field.
# Six states (orbital triplet F=1 times spin) obey, in hole energy,
#   W = -delta (Fz^2 - 2/3) - (Lam/3) F.sigma
# and the doublets |m|=3/2 and |m|=1/2 are separated by
#   S = [delta + Lam - sqrt(delta^2 - 2 delta Lam/3 + Lam^2)] / 2.
# delta = k2*crystal field, Lam = k1*spin-orbit splitting;
# k1 = 1-3w/2, k2 = 1-9w/10, w = weight of the L=2 envelope.
# Independent road: full envelope problem diagonalized in Gaussians.
# Units: meV, nm, K. I = Bloch triplet angular momentum, L = envelope.
from functools import lru_cache
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, lpmv

MEV = 1e-3 * const.e
KIN = const.hbar**2 / (2 * const.m_e) / MEV * 1e18       # meV nm^2
COUL = const.e**2 / (4 * np.pi * const.epsilon_0) / MEV * 1e9  # meV nm
RYD = const.Rydberg * const.h * const.c / MEV            # meV
KB = const.k / MEV                                     # meV/K

# rough typical parameters
G1, G2 = 2.8, 0.6          # quasi-cubic, spherical valence-band parameters
EPS = 9.8                  # static relative permittivity
CRYSTAL, SPINORB = 60.0, 9.0
MASS_C = 1.7               # hole mass along c, units of m0
BIND_AL = 200.0            # rough aluminium binding energy
R_CELL = 0.19              # central-cell radius, about one bond length
TEMP = 300.0

# ---------- spin and orbital matrices, order m_I = 1,0,-1; spin up, down
r2 = np.sqrt(2)
Iplus = np.array([[0, r2, 0], [0, 0, r2], [0, 0, 0]], complex)
Ix, Iy = (Iplus + Iplus.T) / 2, (Iplus - Iplus.T) / 2j
Iz = np.diag([1, 0, -1]).astype(complex)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
one2, one3, one6 = np.eye(2), np.eye(3), np.eye(6)
PERP = (np.kron(Ix, sx) + np.kron(Iy, sy)).real
PARA = np.kron(Iz, sz).real
IDOTS = PERP + PARA
FZ2 = np.kron(Iz @ Iz, one2).real
Jx, Jy, Jz = [np.kron(a, one2) + np.kron(one3, s) / 2
              for a, s in ((Ix, sx), (Iy, sy), (Iz, sz))]
PROJ_QUARTET = (IDOTS + 2 * one6) / 3


def six_state(delta, lam_z, lam_p):
    return -delta * (FZ2 - 2 * one6 / 3) - lam_z * PARA - lam_p * PERP


def level_formulas(delta, lam_z, lam_p):
    root = np.sqrt(((delta - lam_z) / 2)**2 + 2 * lam_p**2)
    mid = delta / 6 + lam_z / 2
    return -delta / 3 - lam_z, mid - root, mid + root


def split_formula(delta, lam):
    return (delta + lam - np.sqrt(delta**2 - 2*delta*lam/3 + lam**2)) / 2


def six_split(delta, lam):
    h = six_state(delta, lam / 3, lam / 3)
    lower_half = np.linalg.eigvalsh(h[np.ix_([1, 2], [1, 2])])[0]
    return lower_half - h[0, 0]


# ---------- full envelope problem
ALPHA = 0.02 * 2.2**np.arange(14)                       # nm^-2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def half_gauss(n, p):
    """Integral of x^n exp(-p x^2) from 0 to infinity."""
    return 0.5 * gamma_function((n + 1) / 2) * p**(-(n + 1) / 2)


def harmonic(L, M):
    m = abs(M)
    norm = np.sqrt((2*L + 1) / (4*np.pi) * factorial(L-m) / factorial(L+m))
    y = norm * lpmv(m, L, NODES)
    return y if M >= 0 else (-1)**m * y


@lru_cache(None)
def angular(L, M, i, L2, M2, i2):
    """Element of the longitudinal projector k k/k^2 (M+i conserved)."""
    comp = 4 * np.pi / 3 * harmonic(1, i) * harmonic(1, i2)
    return 2*np.pi * np.sum(WEIGHTS * harmonic(L, M) * comp * harmonic(L2, M2))


def norms(L):
    return half_gauss(2*L + 2, 2*ALPHA)**-0.5


@lru_cache(None)
def radial_local(L):
    p = ALPHA[:, None] + ALPHA[None, :]
    nn = np.outer(norms(L), norms(L))
    return (nn * half_gauss(2*L + 2, p), nn * half_gauss(2*L + 1, p),
            nn * half_gauss(2*L + 2, p + 1 / R_CELL**2))


@lru_cache(None)
def radial_k2(L, L2):
    a, b = ALPHA[:, None], ALPHA[None, :]
    pref = (np.pi/a)**1.5 * (np.pi/b)**1.5 / (2*np.pi)**3
    pref = pref * (2*a)**(-float(L)) * (2*b)**(-float(L2))
    sign = (-1)**((L - L2) // 2)
    return (sign * pref * half_gauss(L + L2 + 4, 1/(4*a) + 1/(4*b))
            * np.outer(norms(L), norms(L2)))


def solve(m_tot, crystal, spinorb, mass_term=0.0, well=0.0, g2=G2,
          lmax=4, spins=(0.5, -0.5)):
    """Energies in one m sector and ground-state means of Iz, Iz^2, L=2."""
    chan = [(L, M, i, s) for L in range(0, lmax + 1, 2)
            for M in range(-L, L + 1) for i in (1, 0, -1) for s in spins
            if abs(M + i + s - m_tot) < 1e-9]
    n = len(ALPHA)
    H = np.zeros((len(chan) * n,) * 2)
    S = np.zeros_like(H)
    internal = -crystal * (FZ2 - 2*one6/3) - spinorb / 3 * IDOTS
    for a, (L, M, i, s) in enumerate(chan):
        row = 2 * (1 - i) + (0 if s > 0 else 1)
        for b, (L2, M2, i2, s2) in enumerate(chan):
            col = 2 * (1 - i2) + (0 if s2 > 0 else 1)
            block = np.zeros((n, n))
            if s == s2:
                coef = 6 * g2 * angular(L, M, i, L2, M2, i2)
                if a == b:
                    coef += G1 - 2 * g2
                if i == i2:
                    coef += mass_term * i*i * angular(L, M, 0, L2, M2, 0)
                block += KIN * coef * radial_k2(L, L2)
            if (L, M) == (L2, M2):
                ovl, inv_r, cell = radial_local(L)
                block += internal[row, col] * ovl
                if a == b:
                    block -= COUL / EPS * inv_r + well * cell
                    S[a*n:(a+1)*n, b*n:(b+1)*n] = ovl
            H[a*n:(a+1)*n, b*n:(b+1)*n] = block
    energy, vec = eigh((H + H.T) / 2, S)
    c = vec[:, 0]
    prob = (c * (S @ c)).reshape(len(chan), n).sum(axis=1)
    mean_i = sum(p * ch[2] for p, ch in zip(prob, chan))
    mean_i2 = sum(p * ch[2]**2 for p, ch in zip(prob, chan))
    d_weight = sum(p for p, ch in zip(prob, chan) if ch[0] == 2)
    return energy, mean_i, mean_i2, d_weight


def full_split(crystal, spinorb, **kw):
    return (solve(0.5, crystal, spinorb, **kw)[0][0]
            - solve(1.5, crystal, spinorb, **kw)[0][0])


def binding(crystal, spinorb, **kw):
    edge = -crystal / 3 - spinorb / 3
    return edge - solve(1.5, crystal, spinorb, **kw)[0][0]


# ---------- tests of the six-state algebra
hermitian = []
for a in range(6):
    for b in range(a, 6):
        x = np.zeros((6, 6), complex)
        x[a, b] = x[b, a] = 1
        hermitian.append(x)
        if a != b:
            y = np.zeros((6, 6), complex)
            y[a, b], y[b, a] = 1j, -1j
            hermitian.append(y)
rot3 = expm(-2j * np.pi / 3 * Jz)
mirror = expm(-1j * np.pi * Jx)     # inversion drops out of conjugation
trev = expm(-1j * np.pi * Jy)
columns = []
for x in hermitian:
    parts = [u @ x @ u.conj().T - x for u in (rot3, mirror)]
    parts.append(trev @ x.conj() @ trev.conj().T - x)
    flat = np.concatenate([p.ravel() for p in parts])
    columns.append(np.concatenate([flat.real, flat.imag]))
invariants = 36 - np.linalg.matrix_rank(np.array(columns).T, tol=1e-8)
assert invariants == 4              # identity plus three constants

for pars in ((5.0, 1.0, 1.7), (-4.0, 2.0, 0.6), (0.3, 2.0, 2.0)):
    expected = np.sort(np.repeat(level_formulas(*pars), 2))
    assert np.allclose(np.linalg.eigvalsh(six_state(*pars)), expected)
lhs = PROJ_QUARTET @ (FZ2 - 2*one6/3) @ PROJ_QUARTET
rhs = PROJ_QUARTET @ (Jz @ Jz - 1.25*one6) @ PROJ_QUARTET / 3
assert np.allclose(lhs, rhs)
for d, lam in ((0.4, 2.0), (2.0, 0.4), (3.0, 3.0), (-2.0, 1.0)):
    assert abs(six_split(d, lam) - split_formula(d, lam)) < 1e-12
assert abs(six_split(0.01, 1) - (0.02/3 - 2e-4/9)) < 1e-6
assert abs(six_split(100, 1) - (2/3 - 2/900)) < 1e-4

direction = np.array([0.36, 0.48, 0.80])
comp = np.array([-(direction[0] + 1j*direction[1]) / r2, direction[2],
                 (direction[0] - 1j*direction[1]) / r2])
k_dot_I = direction[0]*Ix + direction[1]*Iy + direction[2]*Iz
assert np.allclose(np.outer(comp.conj(), comp), one3 - k_dot_I @ k_dot_I)

# ---------- tests of the envelope problem
hydrogenic = RYD / (G1 * EPS**2)
hyd_num = -solve(1.5, 0, 0, g2=0.0)[0][0]
assert abs(hyd_num / hydrogenic - 1) < 1e-3
assert abs(full_split(0, SPINORB)) < 1e-4           # unsplit quartet
assert abs(solve(0.5, CRYSTAL, SPINORB)[0][0]
           - solve(-0.5, CRYSTAL, SPINORB)[0][0]) < 1e-5   # Kramers pair

e_sph, k1_num, i2_one, w = solve(1.5, 0, 0)
i2_zero = solve(0.5, 0, 0, spins=(0.5,))[2]
k1, k2 = 1 - 1.5 * w, 1 - 0.9 * w
assert w > 1e-3
assert abs(k1 - k1_num) < 1e-5
assert abs(k2 - (i2_one - i2_zero)) < 1e-5
for cr, so in ((0.02, 0.1), (0.1, 0.1), (0.1, 0.02)):
    ratio = full_split(cr, so) / split_formula(k2 * cr, k1 * so)
    assert abs(ratio - 1) < 0.01    # remainder: field over excitation gap

q = solve(1.5, CRYSTAL, 0)[1]
small_so = SPINORB / 100
assert abs(full_split(CRYSTAL, small_so) / (2*q*small_so/3) - 1) < 0.01

# ---------- worked example
delta, lam = k2 * CRYSTAL, k1 * SPINORB
levels = level_formulas(delta, lam / 3, lam / 3)
s_six = split_formula(delta, lam)
s_full = full_split(CRYSTAL, SPINORB)
s_l6 = full_split(CRYSTAL, SPINORB, lmax=6)
assert abs(s_l6 / s_full - 1) < 0.02
assert 0 < s_full < 2 * SPINORB / 3
block = six_state(delta, lam/3, lam/3)[np.ix_([1, 2], [1, 2])]
v = np.linalg.eigh(block)[1][:, 0]
quartet_share = v @ PROJ_QUARTET[np.ix_([1, 2], [1, 2])] @ v

mass_term = 1 / MASS_C - (G1 - 2 * G2)


def fit_well(extra):
    return brentq(lambda u: binding(CRYSTAL, SPINORB, mass_term=extra, well=u)
                  - BIND_AL, 0.0, 15000.0, xtol=1e-3)


cases = [("bare effective mass", 0.0, 0.0),
         ("heavy mass along c", mass_term, 0.0),
         ("central cell", 0.0, fit_well(0.0)),
         ("both", mass_term, fit_well(mass_term))]

print(f"gamma1, gamma (rough inputs): {G1}, {G2}")
print(f"relative permittivity (rough input): {EPS}")
print(f"crystal field, spin-orbit (rough inputs): {CRYSTAL}, {SPINORB} meV")
print(f"symmetry-allowed constants incl. identity: {invariants}")
print(f"hydrogenic binding, formula: {hydrogenic:.3f} meV")
print(f"hydrogenic binding, Gaussian basis: {hyd_num:.3f} meV")
print(f"binding, spherical bands, no fields: {-e_sph[0]:.2f} meV")
print(f"gap to next even-parity level: {e_sph[1]-e_sph[0]:.2f} meV")
print(f"L=2 weight w: {w:.4f}")
print(f"k1 from w, from diagonalization: {k1:.4f}, {k1_num:.4f}")
print(f"k2 from w, from diagonalization: {k2:.4f}, {i2_one-i2_zero:.4f}")
print(f"delta, Lam: {delta:.2f}, {lam:.3f} meV")
print(f"six-state level |m|=3/2: {levels[0]:.3f} meV")
print(f"six-state lower |m|=1/2: {levels[1]:.3f} meV")
print(f"six-state upper |m|=1/2: {levels[2]:.3f} meV")
print(f"six-state splitting S: {s_six:.3f} meV")
print(f"first-order quartet law 2 delta/3: {2*delta/3:.2f} meV")
print(f"strong-field limit 2 Lam/3: {2*lam/3:.3f} meV")
print(f"J=3/2 share of lower |m|=1/2 doublet: {quartet_share:.3f}")
print(f"q at full crystal field: {q:.4f}")
print(f"first order in spin-orbit, 2 q Dso/3: {2*q*SPINORB/3:.3f} meV")
print(f"full diagonalization, S: {s_full:.3f} meV")
print(f"same with L up to 6: {s_l6:.3f} meV")
print("crystal field | quartet law | six-state | full S (all meV)")
for cr in (1.0, 5.0, 20.0, 60.0):
    print(f"{cr:5.1f} | {2*k2*cr/3:7.3f} | "
          f"{split_formula(k2*cr, lam):6.3f} | {full_split(cr, SPINORB):6.3f}")
print(f"mass along c: model {1/(G1-2*G2):.3f}, rough 4H {MASS_C} m0")
print(f"central-cell radius: {R_CELL} nm; target binding {BIND_AL} meV")
print("case: well depth (meV), binding (meV), q, S (meV)")
for name, extra, depth in cases:
    kw = dict(mass_term=extra, well=depth)
    print(f"{name}: {depth:.0f}, {binding(CRYSTAL, SPINORB, **kw):.1f}, "
          f"{solve(1.5, CRYSTAL, 0, **kw)[1]:.4f}, "
          f"{full_split(CRYSTAL, SPINORB, **kw):.3f}")
kt = KB * TEMP
print(f"kT at {TEMP:.0f} K: {kt:.2f} meV")
print(f"full S as a temperature: {s_full/KB:.1f} K")
print(f"two-doublet degeneracy at 300 K: {2*(1+np.exp(-s_full/kt)):.3f}")
third = 2 * np.exp(-(levels[2] - levels[0]) / kt)
print(f"third doublet would add (six-state): {third:.3f}")
print("tests ok")
```

It prints:

```
gamma1, gamma (rough inputs): 2.8, 0.6
relative permittivity (rough input): 9.8
crystal field, spin-orbit (rough inputs): 60.0, 9.0 meV
symmetry-allowed constants incl. identity: 4
hydrogenic binding, formula: 50.595 meV
hydrogenic binding, Gaussian basis: 50.595 meV
binding, spherical bands, no fields: 66.46 meV
gap to next even-parity level: 48.83 meV
L=2 weight w: 0.0886
k1 from w, from diagonalization: 0.8670, 0.8670
k2 from w, from diagonalization: 0.9202, 0.9202
delta, Lam: 55.21, 7.803 meV
six-state level |m|=3/2: -21.006 meV
six-state lower |m|=1/2: -16.059 meV
six-state upper |m|=1/2: 37.065 meV
six-state splitting S: 4.946 meV
first-order quartet law 2 delta/3: 36.81 meV
strong-field limit 2 Lam/3: 5.202 meV
J=3/2 share of lower |m|=1/2 doublet: 0.400
q at full crystal field: 0.8690
first order in spin-orbit, 2 q Dso/3: 5.214 meV
full diagonalization, S: 4.952 meV
same with L up to 6: 4.952 meV
crystal field | quartet law | six-state | full S (all meV)
  1.0 |   0.613 |  0.588 |  0.589
  5.0 |   3.067 |  2.390 |  2.391
 20.0 |  12.270 |  4.388 |  4.392
 60.0 |  36.809 |  4.946 |  4.952
mass along c: model 0.625, rough 4H 1.7 m0
central-cell radius: 0.19 nm; target binding 200.0 meV
case: well depth (meV), binding (meV), q, S (meV)
bare effective mass: 0, 65.0, 0.8690, 4.952
heavy mass along c: 0, 87.9, 0.8800, 5.119
central cell: 4429, 200.0, 0.8516, 4.859
both: 2719, 200.0, 0.8704, 5.148
kT at 300 K: 25.85 meV
full S as a temperature: 57.5 K
two-doublet degeneracy at 300 K: 3.651
third doublet would add (six-state): 0.212
tests ok
```
